# Riccati integration of the input resistance of graded metal-semiconductor contacts: verification in Python

```python
"""
Input resistance of a metal-semiconductor contact with graded parameters.

Result under test: with s the distance from the front edge of a contact of
length L and width W, the input conductance G(s) of the part from s to L obeys
    -dG/ds = W/rho_c(s) - Rs(s) G^2/W,   G(L) = 0,   R_in = 1/G(0),
and for uniform parameters R_in = (Rs LT/W) coth(L/LT), LT = sqrt(rho_c/Rs).
For a profile fixed to the front edge, one sweep in L gives R_in(L):
    dZ/dL = Rs/W - W Z^2/rho_c,  dT/dL = -W Z T/rho_c,  dG_in/dL = W T^2/rho_c.
Rs: sheet resistance (ohm/sq); rho_c: specific contact resistivity;
Z: resistance seen from the far end, front grounded; T: far/front voltage.
Internal units: micrometre, ohm, siemens; 1e-8 ohm cm2 = 1 ohm um2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

WIDTH = 1.0
LENGTH = 0.300
SHEET_IN = 100.0        # interior sheet resistance, ohm/sq
CONTACT_IN = 1.0        # interior contact resistivity, ohm um2
DECAY = 0.030           # range of the grading at the front edge
SHEET_RISE, CONTACT_RISE = 0.5, 2.0
STEP = 0.00025


def sheet(s):
    return SHEET_IN * (1 + SHEET_RISE * np.exp(-s / DECAY))


def contact(s):
    return CONTACT_IN * (1 + CONTACT_RISE * np.exp(-s / DECAY))


def sheet_flat(s):
    return SHEET_IN + 0.0 * s


def contact_flat(s):
    return CONTACT_IN + 0.0 * s


def rk4(rate, start, points):
    """Classical fourth-order Runge-Kutta along the given points."""
    values = [np.asarray(start, dtype=float)]
    for p, p_next in zip(points[:-1], points[1:]):
        h, y = p_next - p, values[-1]
        k1 = rate(p, y)
        k2 = rate(p + h / 2, y + h * k1 / 2)
        k3 = rate(p + h / 2, y + h * k2 / 2)
        k4 = rate(p + h, y + h * k3)
        values.append(y + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6)
    return np.array(values)


def backward_sweep(rs, rc, length, steps, start=0.0):
    """Conductance G(s) from the open far edge to the front edge."""
    points = np.linspace(length, 0.0, steps + 1)

    def rate(s, g):
        return -(WIDTH / rc(s) - rs(s) * g**2 / WIDTH)
    return points, rk4(rate, start, points)


def riccati_resistance(rs, rc, length=LENGTH, steps=None):
    steps = steps or int(round(length / STEP))
    return 1 / backward_sweep(rs, rc, length, steps)[1][-1]


def coth_resistance(rs, rc, length):
    lt = np.sqrt(rc / rs)
    return rs * lt / WIDTH / np.tanh(length / lt)


def potentials(n_nodes, edges):
    """Node voltages for 1 A fed into node 0; index n_nodes is ground."""
    parts = [np.broadcast_arrays(*edge) for edge in edges]
    a, b, g = (np.concatenate([p[i].ravel() for p in parts])
               for i in range(3))
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([a, b, a, b]),
                          np.concatenate([a, b, b, a]))),
                        shape=(n_nodes + 1, n_nodes + 1)).tocsc()
    source = np.zeros(n_nodes)
    source[0] = 1.0
    return spsolve(matrix[:n_nodes, :n_nodes].tocsc(), source)


def ladder(n, metal_sheet=0.0):
    """Resistor network; metal is ideal, or resistive and tapped at s = L."""
    h = LENGTH / n
    centre = (np.arange(n) + 0.5) * h
    semi = 1 + np.arange(n)
    edges = [(0, semi[:1], 2 * WIDTH / (sheet(h / 4) * h)),
             (semi[:-1], semi[1:], WIDTH / (sheet(centre[:-1] + h / 2) * h))]
    shunt = WIDTH * h / contact(centre)
    if metal_sheet == 0.0:
        return potentials(n + 1, edges + [(semi, n + 1, shunt)])
    metal = semi + n
    g_metal = WIDTH / (metal_sheet * h)
    edges += [(semi, metal, shunt), (metal[:-1], metal[1:], g_metal),
              (metal[-1:], 2 * n + 1, 2 * g_metal)]
    return potentials(2 * n + 1, edges)


def layer_2d(depth, cell, vertical_boost=1.0):
    """Contact resistance with current flow resolved over the layer depth.
    A lead of four depths feeds the contact; its resistance is subtracted.
    vertical_boost multiplies the vertical conductivity."""
    n_lead, n_z = int(round(4 * depth / cell)), int(round(depth / cell))
    n_s = n_lead + int(round(LENGTH / cell))
    node = 1 + np.arange(n_s * n_z).reshape(n_s, n_z)
    centre = (np.arange(n_s) - n_lead + 0.5) * cell

    def resistivity(s):
        return sheet(np.maximum(s, 0.0)) * depth
    rho, rho_face = resistivity(centre), resistivity(centre[:-1] + cell / 2)
    under = slice(n_lead, n_s)
    ground = n_s * n_z + 1
    g_top = WIDTH * cell / (contact(centre[under])
                            + rho[under] * cell / 2 / vertical_boost)
    edges = [(0, node[0], 2 * WIDTH / rho[0]),
             (node[:-1], node[1:], WIDTH / rho_face[:, None]),
             (node[:, :-1], node[:, 1:],
              vertical_boost * WIDTH / rho[:, None]),
             (node[under, 0], ground, g_top)]
    lead = sheet(0.0) * n_lead * cell / WIDTH
    return potentials(ground, edges)[0] - lead


# ---- uniform contact: accuracy, order and stability of the integration ----
lt = np.sqrt(CONTACT_IN / SHEET_IN)
r_long = SHEET_IN * lt / WIDTH
errors = []
for steps in (20, 40, 80):
    s, g = backward_sweep(sheet_flat, contact_flat, LENGTH, steps)
    r_exact = coth_resistance(SHEET_IN, CONTACT_IN, LENGTH - s[1:])
    errors.append(np.max(np.abs(g[1:] * r_exact - 1)))
order = np.log2(errors[1] / errors[2])
assert 3.6 < order < 4.4
r_uniform = riccati_resistance(sheet_flat, contact_flat)
r_uniform_coth = coth_resistance(SHEET_IN, CONTACT_IN, LENGTH)
assert abs(r_uniform / r_uniform_coth - 1) < 1e-8

growth = {}
for ratio in (1.3, 1.5):
    g = backward_sweep(sheet_flat, contact_flat, 10 * ratio * lt, 10,
                       start=(1 + 1e-6) / r_long)[1]
    growth[ratio] = abs(g[-1] * r_long - 1) / 1e-6
assert growth[1.3] < 0.2 and growth[1.5] > 5

# ---- exponentially graded contact with a closed solution ----
slope = 5.0
r_exp = riccati_resistance(
    lambda s: SHEET_IN * np.exp(slope * (LENGTH - s)),
    lambda s: CONTACT_IN * np.exp(slope * (LENGTH - s)))


def exponential_solution(a):
    k2 = SHEET_IN / CONTACT_IN
    q = np.sqrt(k2 + a**2 / 4)
    return (SHEET_IN * np.exp(a * LENGTH) / WIDTH / k2
            * (q / np.tanh(q * LENGTH) - a / 2))


r_exp_closed = exponential_solution(slope)
assert abs(r_exp / r_exp_closed - 1) < 1e-7
assert abs(r_exp / exponential_solution(-slope) - 1) > 0.1

# ---- graded example: Riccati sweep against the resistor network ----
s_back, g_back = backward_sweep(sheet, contact, LENGTH,
                                int(round(LENGTH / STEP)))
r_graded = 1 / g_back[-1]
volts = ladder(3000)
assert abs(volts[0] / r_graded - 1) < 3e-5

# ---- one sweep in contact length, profile fixed to the front edge ----


def length_rate(s, y):
    z, t, _ = y
    shunt = WIDTH / contact(s)
    return np.array([sheet(s) / WIDTH - shunt * z**2, -shunt * z * t,
                     shunt * t**2])


n_steps = int(round(LENGTH / STEP))
forward = rk4(length_rate, [0.0, 1.0, 0.0],
              np.linspace(0.0, LENGTH, n_steps + 1))
assert np.all(np.diff(forward[:, 2]) > 0)
far_ratio = forward[-1, 1]
assert abs(volts[-1] / volts[0] / far_ratio - 1) < 1e-4
table = []
for length in (0.025, 0.050, 0.100, 0.150, 0.200, 0.300):
    r_one_pass = 1 / forward[int(round(length / STEP)), 2]
    r_separate = riccati_resistance(sheet, contact, length)
    assert abs(r_one_pass / r_separate - 1) < 1e-7
    table.append((length, r_one_pass,
                  coth_resistance(SHEET_IN, CONTACT_IN, length)))

# ---- the backward sweep has a minimum of R where R = sqrt(Rs rho_c)/W ----
i_min = int(np.argmax(g_back))
s_min, r_min = s_back[i_min], 1 / g_back[i_min]
assert 0 < i_min < n_steps
r_local = np.sqrt(sheet(s_min) * contact(s_min)) / WIDTH
assert abs(r_local / r_min - 1) < 0.01
r_rear_half = 1 / g_back[n_steps // 2]

# ---- separate gradings, reversed profile, averaged parameters ----
r_sheet_only = riccati_resistance(sheet, contact_flat)
r_contact_only = riccati_resistance(sheet_flat, contact)
r_reversed = riccati_resistance(lambda s: sheet(LENGTH - s),
                                lambda s: contact(LENGTH - s))
mean_sheet = quad(sheet, 0, LENGTH)[0] / LENGTH
mean_contact = LENGTH / quad(lambda s: 1 / contact(s), 0, LENGTH)[0]
r_averaged = coth_resistance(mean_sheet, mean_contact, LENGTH)
coarse = [(n, riccati_resistance(sheet, contact, steps=n))
          for n in (10, 20, 40)]

# ---- neglected effects ----
DEPTH = 0.040
r_boosted = layer_2d(DEPTH, 0.002, vertical_boost=1e4)
assert abs(r_boosted / r_graded - 1) < 2e-3
r_2d_coarse, r_2d = layer_2d(DEPTH, 0.004), layer_2d(DEPTH, 0.002)
assert abs(r_2d_coarse / r_2d - 1) < 0.01

METAL_SHEET = 10.0
r_metal = ladder(3000, METAL_SHEET)[0]
assert 0 < r_metal - r_graded < METAL_SHEET * LENGTH / WIDTH

WARMING, SHEET_COEFF = 60.0, 1e-3
r_warm = riccati_resistance(
    lambda s: sheet(s) * (1 + SHEET_COEFF * WARMING), contact)

# MASS is the conductivity mass of silicon. Along a cube axis the tunnelling
# masses are 0.19 and 0.92, for which E00 would be 176 and 80 meV.
DOPING, MASS, PERMITTIVITY, BARRIER = 2e20, 0.26, 11.7, 0.6
CURRENT = 1e-3
n_si, m_si = DOPING * 1e6, MASS * const.m_e
eps_si = PERMITTIVITY * const.epsilon_0
e00 = const.hbar / 2 * np.sqrt(n_si / (m_si * eps_si))   # in eV
v_contact = CURRENT * r_graded


def wkb_exponent(height):
    """Tunnelling exponent at the band edge of a parabolic barrier (eV)."""
    w = np.sqrt(2 * eps_si * height / (const.e * n_si))
    integral = quad(lambda u: np.sqrt(2 * m_si * const.e * height
                                      * (1 - u)**2), 0, 1)[0]
    return 2 * w * integral / const.hbar


assert abs(wkb_exponent(BARRIER) * e00 / BARRIER - 1) < 1e-6
exponent_change = wkb_exponent(BARRIER) - wkb_exponent(BARRIER - v_contact)
assert abs(exponent_change * e00 / v_contact - 1) < 1e-5
mobility = 1 / (const.e * DOPING * DEPTH * 1e-4 * SHEET_IN)


def percent(r):
    return 100 * (r / r_graded - 1)


print(f"contact length {LENGTH*1e3:.0f} nm, width {WIDTH:.0f} um")
print(f"interior Rs {SHEET_IN:.0f} ohm/sq, rho_c {CONTACT_IN*1e-8:.1e} ohm cm2")
print(f"front-edge Rs {sheet(0.0):.0f} ohm/sq, "
      f"rho_c {contact(0.0)*1e-8:.1e} ohm cm2")
print(f"grading range {DECAY*1e3:.0f} nm, fine step {STEP*1e3:.2f} nm")
print(f"interior transfer length {lt*1e3:.1f} nm")
print(f"uniform long-contact resistance {r_long:.4f} ohm")
print(f"uniform R, Riccati {r_uniform:.8f} ohm, coth {r_uniform_coth:.8f} ohm")
for steps, err in zip((20, 40, 80), errors):
    print(f"uniform, {steps} steps: largest relative error {err:.2e}")
print(f"observed order {order:.2f}")
for ratio, factor in growth.items():
    print(f"step {ratio} LT: deviation after 10 steps times {factor:.3f}")
print(f"exponential profile, a = {slope:.0f} per um: Riccati {r_exp:.6f} ohm, "
      f"closed {r_exp_closed:.6f} ohm")
print(f"graded R, Riccati {r_graded:.5f} ohm, network {volts[0]:.5f} ohm")
for length, r_g, r_u in table:
    print(f"L = {length*1e3:.0f} nm: graded R {r_g:.3f} ohm, "
          f"uniform R {r_u:.3f} ohm")
print(f"far-end to front voltage ratio at full length {far_ratio:.4f}")
print(f"backward sweep at s = {LENGTH*500:.0f} nm: R {r_rear_half:.3f} ohm")
print(f"backward sweep minimum among grid points: R {r_min:.3f} ohm at s = {s_min*1e3:.1f} nm")
for n, r in coarse:
    print(f"graded, {n} steps of {LENGTH*1e3/n:.1f} nm: R {r:.5f} ohm")
print(f"only Rs graded: R {r_sheet_only:.3f} ohm")
print(f"only rho_c graded: R {r_contact_only:.3f} ohm")
print(f"reversed profile: R {r_reversed:.3f} ohm")
print(f"averages: Rs {mean_sheet:.2f} ohm/sq, "
      f"rho_c {mean_contact*1e-8:.3e} ohm cm2")
print(f"coth with averages: R {r_averaged:.3f} ohm, "
      f"error {percent(r_averaged):.1f} percent")
print(f"layer depth {DEPTH*1e3:.0f} nm, doping {DOPING:.0e} cm-3, "
      f"implied mobility {mobility:.0f} cm2/Vs")
print(f"2D, boosted vertical conduction: R {r_boosted:.3f} ohm")
print(f"2D, 4 nm cells {r_2d_coarse:.3f} ohm, 2 nm cells {r_2d:.3f} ohm, "
      f"change {percent(r_2d):.1f} percent")
print(f"silicide sheet {METAL_SHEET:.0f} ohm/sq, far-end tap: "
      f"R {r_metal:.3f} ohm, change {percent(r_metal):.1f} percent")
print(f"warming {WARMING:.0f} K at {SHEET_COEFF:.0e} per K in Rs: "
      f"R {r_warm:.3f} ohm, change {percent(r_warm):.1f} percent")
print(f"conductivity mass {MASS} m_e used for tunnelling, relative permittivity {PERMITTIVITY}, "
      f"barrier {BARRIER} eV")
print(f"E00 {e00*1e3:.0f} meV")
print(f"contact voltage at {CURRENT*1e3:.0f} mA {v_contact*1e3:.1f} mV, "
      f"exponent change {exponent_change:.3f}")
print("checks complete")
```

Output:

```
contact length 300 nm, width 1 um
interior Rs 100 ohm/sq, rho_c 1.0e-08 ohm cm2
front-edge Rs 150 ohm/sq, rho_c 3.0e-08 ohm cm2
grading range 30 nm, fine step 0.25 nm
interior transfer length 100.0 nm
uniform long-contact resistance 10.0000 ohm
uniform R, Riccati 10.04969823 ohm, coth 10.04969823 ohm
uniform, 20 steps: largest relative error 1.02e-05
uniform, 40 steps: largest relative error 5.98e-07
uniform, 80 steps: largest relative error 3.62e-08
observed order 4.05
step 1.3 LT: deviation after 10 steps times 0.060
step 1.5 LT: deviation after 10 steps times 24.153
exponential profile, a = 5 per um: Riccati 35.182767 ohm, closed 35.182767 ohm
graded R, Riccati 13.46580 ohm, network 13.46580 ohm
L = 25 nm: graded R 93.845 ohm, uniform R 40.830 ohm
L = 50 nm: graded R 40.161 ohm, uniform R 21.640 ohm
L = 100 nm: graded R 19.448 ohm, uniform R 13.130 ohm
L = 150 nm: graded R 15.256 ohm, uniform R 11.048 ohm
L = 200 nm: graded R 14.027 ohm, uniform R 10.373 ohm
L = 300 nm: graded R 13.466 ohm, uniform R 10.050 ohm
far-end to front voltage ratio at full length 0.0968
backward sweep at s = 150 nm: R 11.086 ohm
backward sweep minimum among grid points: R 10.543 ohm at s = 93.7 nm
graded, 10 steps of 30.0 nm: R 13.47119 ohm
graded, 20 steps of 15.0 nm: R 13.46608 ohm
graded, 40 steps of 7.5 nm: R 13.46582 ohm
only Rs graded: R 10.975 ohm
only rho_c graded: R 12.354 ohm
reversed profile: R 10.110 ohm
averages: Rs 105.00 ohm/sq, rho_c 1.123e-08 ohm cm2
coth with averages: R 10.927 ohm, error -18.9 percent
layer depth 40 nm, doping 2e+20 cm-3, implied mobility 78 cm2/Vs
2D, boosted vertical conduction: R 13.467 ohm
2D, 4 nm cells 13.704 ohm, 2 nm cells 13.700 ohm, change 1.7 percent
silicide sheet 10 ohm/sq, far-end tap: R 14.895 ohm, change 10.6 percent
warming 60 K at 1e-03 per K in Rs: R 13.922 ohm, change 3.4 percent
conductivity mass 0.26 m_e used for tunnelling, relative permittivity 11.7, barrier 0.6 eV
E00 151 meV
contact voltage at 1 mA 13.5 mV, exponent change 0.089
checks complete
```
